# Time response of nuclear forward scattering: dynamical beats and quadrupole beats: verification in Python

```python
"""Nuclear forward scattering of a short pulse: tests of the time response.

Result under test, for one line:
  delayed field = -exp(-t/2) sqrt(b/t) J1(2 sqrt(b t)),  b = T/4,
with time in natural lifetimes and T the resonant optical thickness.
The initial intensity decay rate is 1 + T/4.
For two equal lines separated by omega (omega much larger than b and 1):
  field = -2 exp(-t/2) sqrt(b/(2t)) J1(sqrt(2 b t)) cos(omega t/2 + b/(2 omega)).
A line is a pair (weight, angular-frequency offset); the weights sum to one.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.spatial.transform import Rotation
from scipy.special import j0, j1, jn_zeros
from sympy import Rational
from sympy.physics.quantum.cg import CG

# Model parameters
lifetime_ns = 100.0
thickness = 20.0
splitting_neV = 200.0
hbar_eVs = constants.hbar / constants.e
b = thickness / 4
omega = splitting_neV * 1e-9 / hbar_eVs * lifetime_ns * 1e-9
single_line = [(1.0, 0.0)]


def doublet(separation):
    return [(0.5, separation / 2), (0.5, -separation / 2)]


# Frequency-to-time inversion on a grid much longer than the lifetime
n_grid = 2**20
period = 60.0
time = np.arange(n_grid) * period / n_grid
detuning = 2 * np.pi * np.fft.fftfreq(n_grid, period / n_grid)


def fourier_field(strength, lines):
    """Delayed field from the transmission; single scattering done exactly."""
    exponent = np.zeros(n_grid, complex)
    first_order = np.zeros(n_grid, complex)
    for weight, offset in lines:
        exponent -= strength * weight / (0.5 - 1j * (detuning - offset))
        first_order -= strength * weight * np.exp(-(0.5 + 1j * offset) * time)
    multiple = np.exp(exponent) - 1 - exponent
    return first_order + np.fft.fft(multiple) / period


def bessel_field(strength, t):
    return -np.exp(-t / 2) * np.sqrt(strength / t) * j1(2 * np.sqrt(strength * t))


def separated_field(strength, separation, t):
    phase = separation * t / 2 + strength / (2 * separation)
    return 2 * bessel_field(strength / 2, t) * np.cos(phase)


def coupled_equations(strength, lines, n_depth=101):
    """Generator for nuclear coherences on a depth grid, and exit-field readout."""
    step = 1 / (n_depth - 1)
    cumulative = step * (np.tril(np.ones((n_depth, n_depth))) - 0.5 * np.eye(n_depth))
    cumulative[:, 0] -= step / 2
    cumulative[0, :] = 0
    weights = np.array([line[0] for line in lines])
    offsets = np.array([line[1] for line in lines])
    driving = np.outer(np.ones(len(lines)), weights)
    generator = (-strength * np.kron(driving, cumulative)
                 - np.kron(np.diag(0.5 + 1j * offsets), np.eye(n_depth)))
    readout = -strength * np.kron(weights, cumulative[-1])
    return generator, readout


def initial_rate(strength, lines):
    generator, readout = coupled_equations(strength, lines)
    start = np.ones(len(readout))
    return -2 * np.real(readout @ generator @ start / (readout @ start))


def first_zero(t, values):
    k = np.flatnonzero(values[:-1] * values[1:] < 0)[0]
    return t[k] - values[k] * (t[k + 1] - t[k]) / (values[k + 1] - values[k])


# Single line: Fourier inversion against the Bessel formula, and causality
window = (time > 0.01) & (time < 4)
t_win = time[window]
field_single = fourier_field(b, single_line)
error_single = np.max(np.abs(field_single[window] - bessel_field(b, t_win)))
assert error_single < 1e-5
before_pulse = field_single[(time > period - 5) & (time < period - 0.01)]
assert np.max(np.abs(before_pulse)) < 1e-5

# The time response must reproduce resonant absorption exp(-T), here T = 2
area = quad(lambda t: bessel_field(0.5, t), 0, 60, limit=300)[0]
transmission = (1 + area)**2
assert abs(transmission - np.exp(-2.0)) < 1e-7

# Field and nuclei solved together; depth grid error is of second order
generator, readout = coupled_equations(b, single_line)
depth = np.linspace(0, 1, len(readout))
for t in (0.3, 1.0, 2.0):
    coherence = expm(generator * t) @ np.ones(len(readout))
    expected = np.exp(-t / 2) * j0(2 * np.sqrt(b * depth * t))
    assert np.max(np.abs(coherence - expected)) < 1e-3
    assert abs(readout @ coherence - bessel_field(b, t)) < 1e-3 * b

# Initial speed-up for several thicknesses, for one line and for a doublet
for trial in (2.0, 8.0, 20.0, 50.0):
    for lines in (single_line, doublet(omega)):
        assert abs(initial_rate(trial / 4, lines) - (1 + trial / 4)) < 1e-8
rate_single = initial_rate(b, single_line)
rate_doublet = initial_rate(b, doublet(omega))

# Next term of the short-time logarithm; neglected cubic term is about 0.002
t_short = 0.5 / b
log_ratio = np.log(np.interp(t_short, time, field_single.real)**2 / b**2)
log_series = -t_short - 0.5 - 0.5**2 / 12
assert abs(log_ratio - log_series) < 0.003

# Dynamical-beat zeros
zeros_single = jn_zeros(1, 2)**2 / thickness
zero_numeric = first_zero(t_win, field_single[window].real)
assert abs(zero_numeric - zeros_single[0]) < 1e-5
late = t_win > 1.5
zero_numeric_2 = first_zero(t_win[late], field_single[window].real[late])
assert abs(zero_numeric_2 - zeros_single[1]) < 1e-4

# Quadrupole Hamiltonian of spin 3/2 and magnetic-dipole strengths from spin 1/2
m_excited = np.array([1.5, 0.5, -0.5, -1.5])
raising = np.diag(np.sqrt(3.75 - m_excited[1:] * (m_excited[1:] + 1)), 1)
spin_x = (raising + raising.T) / 2
spin_y = (raising - raising.T) / 2j
spin_z = np.diag(m_excited)
half = Rational(1, 2)
spherical = {q: np.array([[float(CG(half, mg, 1, q, 3 * half, me).doit())
                          for mg in (half, -half)]
                         for me in (3 * half, half, -half, -3 * half)])
             for q in (-1, 0, 1)}
cartesian = [(spherical[-1] - spherical[1]) / np.sqrt(2),
             1j * (spherical[-1] + spherical[1]) / np.sqrt(2), spherical[0]]


def quadrupole_tensors(eta):
    """Level splitting in units of e Q Vzz, and tensor of lower and upper line."""
    hamiltonian = (3 * spin_z @ spin_z - 3.75 * np.eye(4)
                   + eta * (spin_x @ spin_x - spin_y @ spin_y)) / 12
    energies, states = np.linalg.eigh(hamiltonian)
    tensors = []
    for pair in (states[:, :2], states[:, 2:]):
        amplitudes = [pair.conj().T @ op for op in cartesian]
        tensors.append(np.array([[np.sum(left.conj() * right) for right in amplitudes]
                                 for left in amplitudes]))
    return energies[2] - energies[1], tensors


eta = 0.3
level_gap, tensors = quadrupole_tensors(eta)
assert abs(level_gap - 0.5 * np.sqrt(1 + eta**2 / 3)) < 1e-12
nodes, node_weights = np.polynomial.legendre.leggauss(4)
averages = []
for tensor in tensors:
    average = np.zeros((3, 3), complex)
    for cosine, node_weight in zip(nodes, node_weights):
        for alpha in np.arange(6) * np.pi / 3:
            for gamma in np.arange(6) * np.pi / 3:
                turn = Rotation.from_euler('ZYZ', [alpha, np.arccos(cosine), gamma])
                matrix = turn.as_matrix()
                average += node_weight / 72 * matrix @ tensor @ matrix.T
    assert np.allclose(average, average[0, 0] * np.eye(3), atol=1e-12)
    averages.append(average[0, 0].real)
powder_fraction = averages[0] / sum(averages)
assert abs(powder_fraction - 0.5) < 1e-12
axial_tensors = quadrupole_tensors(0.0)[1]
axial_ratio = (axial_tensors[1][0, 0] / axial_tensors[0][0, 0]).real
assert abs(axial_ratio - 3) < 1e-12

# Thin doublet: pure cosine beats; remaining multiple scattering is of order b
thin_b = 0.0025
generator, readout = coupled_equations(thin_b, doublet(omega))
for t in (0.05, 0.13, 0.7, 1.6):
    thin_field = readout @ expm(generator * t) @ np.ones(len(readout))
    assert abs(thin_field / thin_b + np.exp(-t / 2) * np.cos(omega * t / 2)) < 2e-3

# Thick doublet: two numerical roads, then the separated-line formula
field_doublet = fourier_field(b, doublet(omega))
generator, readout = coupled_equations(b, doublet(omega))
for t in (0.2, 0.9, 1.7):
    direct = readout @ expm(generator * t) @ np.ones(len(readout))
    assert abs(direct - np.interp(t, time, field_doublet.real)) < 1e-3 * b
error_doublet = np.max(np.abs(field_doublet[window] - separated_field(b, omega, t_win)))
field_wide = fourier_field(b, doublet(2 * omega))
error_wide = np.max(np.abs(field_wide[window] - separated_field(b, 2 * omega, t_win)))
error_ratio = error_doublet / error_wide
assert error_doublet < 0.01 * b
assert 3 < error_ratio < 5  # the leading error falls as the inverse square

# First quantum-beat zero, shifted by the phase from the other line
beat_zero_exact = first_zero(t_win, field_doublet[window].real)
beat_zero_thin = np.pi / omega
beat_zero_formula = (np.pi - b / omega) / omega
assert abs(beat_zero_exact - beat_zero_formula) < 0.1 * (beat_zero_thin - beat_zero_formula)


def line_envelope(t):
    """Contour integral around one line, without carrier and natural decay."""
    radius = np.sqrt(b / (2 * t))
    p = radius * np.exp(2j * np.pi * np.arange(256) / 256)
    return np.mean(p * np.exp(p * t - b / (2 * p) - b / (2 * (p - 1j * omega))))


for t in (0.1, 0.8, 2.0):
    rebuilt = 2 * np.real(line_envelope(t) * np.exp(-t / 2 - 0.5j * omega * t))
    assert abs(rebuilt - np.interp(t, time, field_doublet.real)) < 1e-5
phase_shift = b / (2 * omega)
phase_numeric = -np.angle(-line_envelope(0.5))
assert abs(phase_numeric - phase_shift) < 0.02 * phase_shift
envelope_zero = 2 * zeros_single[0]
envelope_zero_exact = brentq(
    lambda t: np.real(line_envelope(t) * np.exp(1j * phase_shift)), 1.2, 1.8)
assert abs(envelope_zero_exact - envelope_zero) < 0.01 * envelope_zero
# Finite-time slope contains a curvature contribution of about two per cent
envelope_excess = -2 * np.log(abs(line_envelope(0.06) / line_envelope(0.02))) / 0.04
assert abs(envelope_excess - thickness / 8) < 0.05 * thickness / 8

# Worked example
print(f"natural lifetime: {lifetime_ns:.1f} ns")
print(f"optical thickness T: {thickness:.1f} (dimensionless)")
print(f"quadrupole splitting: {splitting_neV:.1f} neV")
print(f"natural width: {hbar_eVs / (lifetime_ns * 1e-9) * 1e9:.3f} neV")
print(f"coupling rate b: {b / lifetime_ns:.4f} 1/ns")
print(f"splitting Omega: {omega / lifetime_ns:.5f} rad/ns")
print(f"ratio b/Omega: {b / omega:.4f} (dimensionless)")
print(f"initial decay rate, single line: {rate_single / lifetime_ns:.4f} 1/ns")
print(f"initial decay rate, doublet: {rate_doublet / lifetime_ns:.4f} 1/ns")
print(f"initial apparent lifetime: {lifetime_ns / rate_single:.2f} ns")
print(f"beat-envelope initial rate: {(1 + thickness / 8) / lifetime_ns:.4f} 1/ns")
print(f"envelope excess rate, contour, 2 to 6 ns: {envelope_excess / lifetime_ns:.5f} 1/ns")
print(f"short-time test at: {t_short * lifetime_ns:.1f} ns")
print(f"log intensity ratio there, Fourier: {log_ratio:.5f} (dimensionless)")
print(f"log intensity ratio there, series: {log_series:.5f} (dimensionless)")
print(f"first zero of J1: {jn_zeros(1, 1)[0]:.5f} (dimensionless)")
print(f"single-line zero 1, formula: {zeros_single[0] * lifetime_ns:.2f} ns")
print(f"single-line zero 1, Fourier: {zero_numeric * lifetime_ns:.2f} ns")
print(f"single-line zero 2, formula: {zeros_single[1] * lifetime_ns:.2f} ns")
print(f"doublet envelope zero, formula: {envelope_zero * lifetime_ns:.2f} ns")
print(f"doublet envelope zero, contour: {envelope_zero_exact * lifetime_ns:.2f} ns")
print(f"quantum-beat period: {2 * np.pi / omega * lifetime_ns:.3f} ns")
print(f"phase shift b/(2 Omega): {phase_shift:.5f} rad")
print(f"phase shift at 50 ns, contour: {phase_numeric:.5f} rad")
print(f"first beat zero, thin limit: {beat_zero_thin * lifetime_ns:.3f} ns")
print(f"first beat zero, thick formula: {beat_zero_formula * lifetime_ns:.3f} ns")
print(f"first beat zero, Fourier: {beat_zero_exact * lifetime_ns:.3f} ns")
print(f"group delay b/(2 Omega^2): {b / (2 * omega**2) * lifetime_ns:.3f} ns")
print(f"powder weight of lower line: {powder_fraction:.4f} (dimensionless)")
print(f"axial-crystal line ratio: {axial_ratio:.4f} (dimensionless)")
print(f"resonant transmission for T=2, from time response: {transmission:.6f}")
print(f"single-line max field error / b: {error_single / b:.1e}")
print(f"doublet max field error / b: {error_doublet / b:.5f}")
print(f"error reduction on doubling Omega: {error_ratio:.3f}")
print("intensity / I(0+): t in ns, natural, single, doublet Fourier, doublet formula")
for t_ns in (5, 10, 20, 40, 80, 100, 150, 200):
    t = t_ns / lifetime_ns
    single_value = (bessel_field(b, t) / b)**2
    doublet_value = (np.interp(t, time, field_doublet.real) / b)**2
    formula_value = (separated_field(b, omega, t) / b)**2
    print(f"{t_ns:4d} ns  {np.exp(-t):.5f}  {single_value:.3e}  "
          f"{doublet_value:.3e}  {formula_value:.3e}")
print("all tests passed")
```

Printed output:

```
natural lifetime: 100.0 ns
optical thickness T: 20.0 (dimensionless)
quadrupole splitting: 200.0 neV
natural width: 6.582 neV
coupling rate b: 0.0500 1/ns
splitting Omega: 0.30385 rad/ns
ratio b/Omega: 0.1646 (dimensionless)
initial decay rate, single line: 0.0600 1/ns
initial decay rate, doublet: 0.0600 1/ns
initial apparent lifetime: 16.67 ns
beat-envelope initial rate: 0.0350 1/ns
envelope excess rate, contour, 2 to 6 ns: 0.02540 1/ns
short-time test at: 10.0 ns
log intensity ratio there, Fourier: -0.62276 (dimensionless)
log intensity ratio there, series: -0.62083 (dimensionless)
first zero of J1: 3.83171 (dimensionless)
single-line zero 1, formula: 73.41 ns
single-line zero 1, Fourier: 73.41 ns
single-line zero 2, formula: 246.09 ns
doublet envelope zero, formula: 146.82 ns
doublet envelope zero, contour: 147.09 ns
quantum-beat period: 20.678 ns
phase shift b/(2 Omega): 0.08228 rad
phase shift at 50 ns, contour: 0.08214 rad
first beat zero, thin limit: 10.339 ns
first beat zero, thick formula: 9.798 ns
first beat zero, Fourier: 9.798 ns
group delay b/(2 Omega^2): 0.271 ns
powder weight of lower line: 0.5000 (dimensionless)
axial-crystal line ratio: 3.0000 (dimensionless)
resonant transmission for T=2, from time response: 0.135335
single-line max field error / b: 9.5e-11
doublet max field error / b: 0.00327
error reduction on doubling Omega: 4.143
intensity / I(0+): t in ns, natural, single, doublet Fourier, doublet formula
   5 ns  0.95123  7.368e-01  3.746e-01  3.719e-01
  10 ns  0.90484  5.365e-01  6.628e-04  6.624e-04
  20 ns  0.81873  2.723e-01  4.888e-01  4.852e-01
  40 ns  0.67032  5.368e-02  2.214e-01  2.196e-01
  80 ns  0.44933  4.900e-04  3.257e-02  3.220e-02
 100 ns  0.36788  3.674e-03  9.401e-03  9.264e-03
 150 ns  0.22313  3.492e-03  5.489e-06  6.599e-06
 200 ns  0.13534  5.508e-04  4.569e-04  4.595e-04
all tests passed
```
